# Square-Root Law for GaAsP Composition in Equilibrium with Dimer Vapours: verification in Python

```python
"""
Result under test: for a random GaAs(1-x)P(x) solid in exchange equilibrium
with an ideal vapour holding P2 and As2,
    x/(1-x) = K * sqrt(p_P2/p_As2),   K = exp(-dg/kT),
dg = standard free energy per anion of GaAs + 1/2 P2 -> GaP + 1/2 As2.
x: phosphide fraction; r = p_P2/p_As2; rho = sqrt(r); kT: thermal energy.
omega: mixing energy parameter, energy omega*x*(1-x) per anion.
A: coherent strain parameter, energy A*x^2/2 per anion.
Exponent means d ln[x/(1-x)] / d ln r, which is 1/2 for the ideal solid.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize, minimize_scalar

# ---------- closed solid-vapour system, Gibbs energy minimized directly ------
# Energies in units of kT, pressures in units of the standard pressure.
G_GAP, G_GAAS = 0.2, -0.5
G_P2, G_AS2 = 0.3, -0.4
RANDOM_ASP = 0.5 * (G_P2 + G_AS2) - math.log(2.0)
CARRIER = 5.0   # moles of inert gas; total pressure is one standard unit


def equilibrate(total_p, total_as, extras):
    """One mole of Ga; extras = list of (P atoms, As atoms, g) gas species.
    Returns solid ratio, and pressures of P2, As2 and the extra species."""
    def amounts(v):
        s = v[0]
        p2 = (total_p - s - sum(e[0] * n for e, n in zip(extras, v[1:]))) / 2
        as2 = (total_as - (1 - s)
               - sum(e[1] * n for e, n in zip(extras, v[1:]))) / 2
        return s, [p2, as2] + list(v[1:])

    g_gas = [G_P2, G_AS2] + [e[2] for e in extras]

    def gibbs(v):
        s, gas = amounts(v)
        if s <= 0 or s >= 1 or min(gas) <= 0:
            return 1e6
        total = CARRIER + sum(gas)
        g = s * (G_GAP + math.log(s)) + (1 - s) * (G_GAAS + math.log(1 - s))
        g += CARRIER * math.log(CARRIER / total)
        return g + sum(n * (gi + math.log(n / total))
                       for n, gi in zip(gas, g_gas))

    v = np.array([total_p / (total_p + total_as)] + [0.05] * len(extras))
    for _ in range(6):
        v = minimize(gibbs, v, method="Nelder-Mead",
                     options=dict(xatol=1e-9, fatol=1e-13,
                                  maxiter=4000, maxfev=4000)).x
    s, gas = amounts(v)
    total = CARRIER + sum(gas)
    return s / (1 - s), np.array(gas) / total


K_test = math.exp(-(G_GAP - G_GAAS + 0.5 * G_AS2 - 0.5 * G_P2))
inventories = [(1.2, 1.5), (2.5, 1.0), (0.8, 2.2)]
species_sets = {
    "dimers only": [],
    "with AsP": [(1, 1, RANDOM_ASP)],
    "with AsP,P4,As4": [(1, 1, 0.2), (4, 0, -1.0), (0, 4, -2.2)],
}
# The minimizer locates a flat minimum to about sqrt(rounding error),
# so ratios of amounts are compared to one part in 10^4.
worst = 0.0
tetramer_points = []
for name, extras in species_sets.items():
    for total_p, total_as in inventories:
        ratio, p = equilibrate(total_p, total_as, extras)
        deviation = abs(ratio / (K_test * math.sqrt(p[0] / p[1])) - 1)
        worst = max(worst, deviation)
        assert deviation < 1e-4, (name, deviation)
        if name == "dimers only":
            atom_ratio = p[0] / p[1]
            assert abs(ratio / (K_test * math.sqrt(atom_ratio)) - 1) < 1e-4
        if name == "with AsP":
            atom_ratio = (2 * p[0] + p[2]) / (2 * p[1] + p[2])
            assert abs(ratio / (K_test * atom_ratio) - 1) < 1e-4
        if len(extras) == 3:
            tetramer_points.append((math.log(p[3] / p[4]), math.log(ratio)))
(t0, s0), (t1, s1) = tetramer_points[:2]
tetramer_exponent = (s1 - s0) / (t1 - t0)
assert abs(tetramer_exponent - 0.25) < 1e-3

# ---------- worked example: chosen and rough parameters ---------------------
T = 1100.0                       # K
kT = const.k * T / const.e       # eV
dg = 0.10                        # eV, chosen
p_as2 = 0.5                      # Torr, chosen
x_target = 0.40
omega = 0.03                     # eV, rough
K = math.exp(-dg / kT)
rho = x_target / (1 - x_target) / K
r = rho**2
p_p2 = r * p_as2


def x_ideal(ratio, exchange=dg):
    y = math.exp(-exchange / kT) * math.sqrt(ratio)
    return y / (1 + y)


h = 1e-4
slope = (x_ideal(r * math.exp(h)) - x_ideal(r * math.exp(-h))) / (2 * h)
assert abs(slope - x_target * (1 - x_target) / 2) < 1e-7

# ---------- every arrangement of a periodic 16-site fcc anion cell ----------
# Coordinates in half lattice constants; periods 4, 4, 2.
sites = [c for c in itertools.product(range(4), range(4), range(2))
         if sum(c) % 2 == 0]
index = {c: i for i, c in enumerate(sites)}
half_shell = [(1, 1, 0), (1, -1, 0), (1, 0, 1),
              (1, 0, -1), (0, 1, 1), (0, 1, -1)]
n_sites = len(sites)
assert n_sites == 16
codes = np.arange(2**n_sites)
occupied = [((codes >> i) & 1).astype(np.int16) for i in range(n_sites)]
n_phos = sum(occupied).astype(float)
unlike = np.zeros(len(codes))
for c in sites:
    for d in half_shell:
        other = ((c[0] + d[0]) % 4, (c[1] + d[1]) % 4, (c[2] + d[2]) % 2)
        unlike += occupied[index[c]] ^ occupied[index[other]]


def cell_average(log_r, mixing):
    """Mean x and variance of the phosphorus count; mixing = 12*bond energy."""
    log_w = n_phos * (-dg / kT + 0.5 * log_r) - unlike * mixing / 12 / kT
    w = np.exp(log_w - log_w.max())
    w /= w.sum()
    mean = np.dot(w, n_phos)
    return mean / n_sites, np.dot(w, (n_phos - mean)**2)


def logit(x):
    return math.log(x / (1 - x))


cell_exponent = {}
cell_x = {}
for mixing in (0.0, omega, -omega):
    x_c, variance = cell_average(math.log(r), mixing)
    up = cell_average(math.log(r) + h, mixing)[0]
    down = cell_average(math.log(r) - h, mixing)[0]
    measured = (logit(up) - logit(down)) / (2 * h)
    assert abs(measured - variance / (2 * n_sites * x_c * (1 - x_c))) < 1e-6
    cell_exponent[mixing], cell_x[mixing] = measured, x_c
assert abs(cell_x[0.0] - x_ideal(r)) < 1e-10
assert abs(cell_exponent[0.0] - 0.5) < 1e-6
assert cell_exponent[omega] > 0.5 > cell_exponent[-omega]

# ---------- coherent strain on GaAs, rough elastic data ---------------------
c11, c12 = 120.0, 54.0           # GPa, rough
a_gaas, a_gap = 0.565, 0.545     # nm, rough
mismatch = (a_gaas - a_gap) / a_gaas
modulus = c11 + c12 - 2 * c12**2 / c11
elastic = minimize_scalar(
    lambda ez: 0.5 * c11 * (2 + ez**2) + c12 * (1 + 2 * ez)).fun
assert abs(elastic / modulus - 1) < 1e-8   # energy density at unit strain
volume = a_gaas**3 / 4           # nm^3 per anion
A = 2 * modulus * 1e9 * volume * 1e-27 * mismatch**2 / const.e   # eV


def x_nonideal(ratio, mixing, strain):
    def balance(x):
        return (logit(x) + (mixing * (1 - 2 * x) + strain * x + dg) / kT
                - 0.5 * math.log(ratio))
    return brentq(balance, 1e-9, 1 - 1e-9, xtol=1e-14)


def x_from_free_energy(ratio, mixing, strain):
    def free_energy(x):
        entropy_term = x * math.log(x) + (1 - x) * math.log(1 - x)
        return (entropy_term + (mixing * x * (1 - x) + strain * x * x / 2
                + dg * x) / kT - 0.5 * x * math.log(ratio))
    return minimize_scalar(free_energy, bounds=(1e-6, 1 - 1e-6),
                           method="bounded", options=dict(xatol=1e-10)).x


cases = {"mixing": (omega, 0.0), "strain": (0.0, A), "both": (omega, A)}
results = {}
for name, (mixing, strain) in cases.items():
    x_n = x_nonideal(r, mixing, strain)
    assert abs(x_n - x_from_free_energy(r, mixing, strain)) < 1e-6
    # Wide step: positions of numerical minima carry errors near 1e-8.
    step = 0.02
    measured = (logit(x_from_free_energy(r * math.exp(step), mixing, strain))
                - logit(x_from_free_energy(r * math.exp(-step), mixing, strain))
                ) / (2 * step)
    formula = 0.5 / (1 + (strain - 2 * mixing) * x_n * (1 - x_n) / kT)
    assert abs(measured - formula) < 1e-4
    results[name] = (x_n, formula)
# Mean field drops correlations, an effect of second order in omega/kT.
assert abs(cell_exponent[omega] - results["mixing"][1]) < 0.02

# ---------- tetramers and the atom ratio of the vapour ----------------------
dh_tetramer, ds_tetramer = 2.4, 19.0    # eV and units of k, rough, both P, As
k_diss = (math.exp(-dh_tetramer / kT + ds_tetramer)
          * const.bar / const.torr)     # Torr
p_p4, p_as4 = p_p2**2 / k_diss, p_as2**2 / k_diss
atoms_unmixed = (2 * p_p2 + 4 * p_p4) / (2 * p_as2 + 4 * p_as4)
atoms_p = atoms_as = total_random = 0.0
for size, prefactor in ((2, 1.0), (4, 1.0 / k_diss)):
    for n in range(size + 1):
        pressure = (prefactor * math.comb(size, n)
                    * p_p2**(n / 2) * p_as2**((size - n) / 2))
        atoms_p += n * pressure
        atoms_as += (size - n) * pressure
        total_random += pressure
atoms_random = atoms_p / atoms_as
assert abs(atoms_random / rho - 1) < 1e-12

molecule_volume = 0.2                   # nm^3, rough
imperfection = (total_random * const.torr * molecule_volume * 1e-27
                / (const.k * T))
assert imperfection < 1e-3

# ---------- printed numbers -------------------------------------------------
print(f"Gibbs test: K = {K_test:.4f}")
print(f"Gibbs test: worst relative deviation = {worst:.1e}")
print(f"Gibbs test: tetramer-ratio exponent = {tetramer_exponent:.4f}")
print(f"temperature = {T:.0f} K")
print(f"kT = {kT:.5f} eV")
print(f"exchange free energy dg (chosen) = {dg:.2f} eV")
print(f"K = {K:.4f}")
print(f"target x = {x_target:.2f}")
print(f"solid ratio x/(1-x) = {x_target / (1 - x_target):.4f}")
print(f"rho = sqrt(p_P2/p_As2) = {rho:.4f}")
print(f"r = p_P2/p_As2 = {r:.4f}")
print(f"p_As2 (chosen) = {p_as2:.2f} Torr")
print(f"p_P2 needed = {p_p2:.3f} Torr")
print(f"x after p_P2 is quadrupled = {x_ideal(4 * r):.4f}")
print(f"dx/d ln r = {slope:.4f}")
print(f"x after p_P2 rises 10 percent = {x_ideal(1.1 * r):.4f}")
print(f"x if dg is 0.01 eV higher = {x_ideal(r, dg + 0.01):.4f}")
print(f"omega (rough) = {omega:.3f} eV")
print(f"C11, C12 (rough) = {c11:.0f}, {c12:.0f} GPa")
print(f"lattice constants GaAs, GaP (rough) = {a_gaas}, {a_gap} nm")
print(f"full mismatch = {100 * mismatch:.2f} percent")
print(f"biaxial modulus M = {modulus:.1f} GPa")
print(f"volume per anion = {volume:.4f} nm^3")
print(f"strain parameter A = {A:.4f} eV")
for name, (x_n, exponent) in results.items():
    print(f"{name}: x = {x_n:.4f}, exponent = {exponent:.4f}")
print(f"16-site cell, omega = 0: x = {cell_x[0.0]:.4f}, "
      f"exponent = {cell_exponent[0.0]:.4f}")
print(f"16-site cell, +omega: x = {cell_x[omega]:.4f}, "
      f"exponent = {cell_exponent[omega]:.4f}")
print(f"16-site cell, -omega: x = {cell_x[-omega]:.4f}, "
      f"exponent = {cell_exponent[-omega]:.4f}")
print(f"tetramer dissociation enthalpy (rough) = {dh_tetramer:.1f} eV")
print(f"tetramer dissociation entropy (rough) = {ds_tetramer:.0f} k")
print(f"tetramer dissociation constant = {k_diss:.3f} Torr")
print(f"p_P4 = {p_p4:.3f} Torr")
print(f"p_As4 = {p_as4:.3f} Torr")
print(f"vapour P/As atom ratio, unmixed dimers only = {p_p2 / p_as2:.3f}")
print(f"vapour P/As atom ratio, unmixed with tetramers = {atoms_unmixed:.3f}")
print(f"vapour P/As atom ratio, random clusters = {atoms_random:.3f}")
print(f"group-V pressure, random clusters = {total_random:.2f} Torr")
print(f"molecular volume (rough) = {molecule_volume:.1f} nm^3")
print(f"gas imperfection p*v/kT = {imperfection:.1e}")
print("done: every assertion held")
```

Printed output:

```
Gibbs test: K = 0.7047
Gibbs test: worst relative deviation = 3.5e-08
Gibbs test: tetramer-ratio exponent = 0.2500
temperature = 1100 K
kT = 0.09479 eV
exchange free energy dg (chosen) = 0.10 eV
K = 0.3482
target x = 0.40
solid ratio x/(1-x) = 0.6667
rho = sqrt(p_P2/p_As2) = 1.9146
r = p_P2/p_As2 = 3.6656
p_As2 (chosen) = 0.50 Torr
p_P2 needed = 1.833 Torr
x after p_P2 is quadrupled = 0.5714
dx/d ln r = 0.1200
x after p_P2 rises 10 percent = 0.4115
x if dg is 0.01 eV higher = 0.3750
omega (rough) = 0.030 eV
C11, C12 (rough) = 120, 54 GPa
lattice constants GaAs, GaP (rough) = 0.565, 0.545 nm
full mismatch = 3.54 percent
biaxial modulus M = 125.4 GPa
volume per anion = 0.0451 nm^3
strain parameter A = 0.0884 eV
mixing: x = 0.3823, exponent = 0.5879
strain: x = 0.3291, exponent = 0.4146
both: x = 0.3070, exponent = 0.4700
16-site cell, omega = 0: x = 0.4000, exponent = 0.5000
16-site cell, +omega: x = 0.3827, exponent = 0.5859
16-site cell, -omega: x = 0.4135, exponent = 0.4324
tetramer dissociation enthalpy (rough) = 2.4 eV
tetramer dissociation entropy (rough) = 19 k
tetramer dissociation constant = 1.351 Torr
p_P4 = 2.485 Torr
p_As4 = 0.185 Torr
vapour P/As atom ratio, unmixed dimers only = 3.666
vapour P/As atom ratio, unmixed with tetramers = 7.821
vapour P/As atom ratio, random clusters = 1.915
group-V pressure, random clusters = 17.60 Torr
molecular volume (rough) = 0.2 nm^3
gas imperfection p*v/kT = 3.1e-05
done: every assertion held
```
